Notes: channel thermal noise of a silicon nMOSFET at inversion coefficient 1

PROBLEM

I take a long-channel silicon nMOSFET at T = 300 K with channel width W = 5000 nm and length L = 500 nm. The static dielectric constant of Si is 11.7 (300 K; compiled value, Ioffe Institute). The rest describes a model transistor with assumed parameters:

- oxide capacitance per area C_ox = 0.007 F/m²
- electron mobility μ = 300 cm²/(V s), constant along the channel
- uniform acceptor doping N_A = 2 × 10¹⁷ cm⁻³
- surface potential ψ₀ = 0.9 V, at which the depletion charge is linearised

The transistor is biased in saturation at inversion coefficient IC = 1. I want:

(a) the slope factor n, the specific current and the drain current;
(b) the source and gate transconductances;
(c) the spectral density of the drain thermal noise current, its rms value in a bandwidth B = 10⁶ Hz, and the equivalent rms gate voltage;
(d) the noise density at the same gate and source voltages when V_DS is lowered to 0.05 V, and then to zero.

Conventions. Spectral densities are one-sided. Q is the magnitude of the electron charge per area, e the elementary charge, k the Boltzmann constant and U_T = kT/e. The coordinate x runs from source to drain, and I is positive into the drain. Voltages are referred to the substrate. I count channel thermal noise alone and take all frequencies in B low enough for the current to be uniform along the channel at each instant.

SOLUTION

1. Charge and slope factor

With the gradual-channel and depletion approximations, the gate voltage balance is

V_G = V_FB + ψ + [Q + √(2eε_s N_A ψ)]/C_ox,

where ψ is the surface potential and ε_s the permittivity of silicon. At fixed V_G this gives dQ/dψ = −(C_ox + C_dep), with

C_dep = √(eε_s N_A/(2ψ)).

I evaluate C_dep at ψ₀ and hold it constant. Then

Q = nC_ox(ψ_P − ψ), n = 1 + C_dep/C_ox, dψ_P/dV_G = 1/n.

Here ψ_P is the surface potential at which the linearised Q vanishes. The numbers are C_dep = 0.00136 F/m² and n = 1.194.

2. Current

Drift and diffusion, with the Einstein relation for nondegenerate electrons, give

I = μW(Q dψ/dx − U_T dQ/dx).

I normalise the charge as Q = 2nC_ox U_T q. Since dψ = −dQ/(nC_ox) = −2U_T dq,

I = −2nμC_ox U_T² W (2q + 1) dq/dx.

Integrating from source (q_s) to drain (q_d) at uniform I:

I = I_spec[(q_s² + q_s) − (q_d² + q_d)], I_spec = 2nμC_ox U_T² W/L.

The matching conductance scale is G_spec = I_spec/U_T = 2nμC_ox U_T W/L.

With U_T = 0.02585 V:

G_spec = 2 × 1.194 × 0.0300 m²/(V s) × 0.007 F/m² × 0.02585 V × (5000 nm/500 nm) = 1.30 × 10⁻⁴ A/V

I_spec = G_spec U_T = 3.35 × 10⁻⁶ A.

Saturation means q_d → 0. I define IC as I/I_spec in saturation, so IC = q_s² + q_s. For IC = 1 the positive root is

q_s = (√5 − 1)/2 = 0.6180,

and the drain current is I = I_spec = 3.35 × 10⁻⁶ A. This answers (a).

3. Transconductances

I define the channel voltage V (the electron quasi-Fermi potential) by I = μWQ dV/dx. Comparison with the drift-diffusion form gives dV = dψ − U_T dQ/Q, so Q is proportional to exp[(ψ − V)/U_T]. I take the prefactor as independent of bias. Substituting ψ = ψ_P − 2U_T q,

2q + ln q = (ψ_P − V)/U_T + constant.

Hence dq/dV = −q/[U_T(2q + 1)]. At the source end the factor 2q_s + 1 cancels against the derivative of q_s² + q_s:

G_ms = −∂I/∂V_S = G_spec q_s.

A gate step dV_G raises ψ_P by dV_G/n, which acts like lowering both V_S and V_D by that amount. So G_m = G_spec(q_s − q_d)/n, which is G_ms/n in saturation.

For (b): G_ms = 8.01 × 10⁻⁵ A/V and G_m = 6.71 × 10⁻⁵ A/V.

4. How local noise reaches the terminals

I cut the channel into slices of length Δx. Let g = μWQ, so that a slice has conductance g/Δx. I assume that each slice has the Nyquist noise of this conductance at the lattice temperature, also while current flows, and that different slices are uncorrelated. A slice then carries a parallel noise current i_k of spectral density 4kTg/Δx.

In slice k the total current is I = g dV/dx + i_k. At fixed gate voltage g depends on V alone. Integrating over x therefore gives

I L = ∫ g(V) dV + Σ i_k Δx,

where the integral runs from V_S to V_D. With the terminal voltages held fixed this integral does not fluctuate, so δI = Σ i_k Δx/L. Adding the uncorrelated powers,

S_id = Σ (Δx/L)² · 4kTg/Δx → (4kT/L²) ∫ μWQ dx.

The noise thus measures the total electron charge in the channel. I write it as S_id = 4kT G_n, where G_n is the noise conductance. In normalised charge, G_n = G_spec⟨q⟩, with ⟨q⟩ the average of q over the channel length.

5. The average charge

From the current equation, dx is proportional to −(2q + 1)dq. So

⟨q⟩ = ∫ q(2q + 1)dq / ∫ (2q + 1)dq, both from q_d to q_s.

The numerator is (2/3)(q_s³ − q_d³) + (1/2)(q_s² − q_d²), and the denominator is (q_s − q_d)(q_s + q_d + 1). The factor q_s − q_d cancels:

S_id = 4kT G_spec (4q_s² + 4q_s q_d + 4q_d² + 3q_s + 3q_d) / [6(q_s + q_d + 1)].

In saturation, q_d → 0 and

G_n/G_ms = (2/3)(q_s + 3/4)/(q_s + 1) = 2/3 − 1/[6(q_s + 1)].

The last form shows that the ratio rises steadily with q_s, from 1/2 in weak inversion (q_s → 0) to 2/3 in strong inversion (q_s → ∞).

6. Noise at IC = 1

Here q_s(q_s + 1) = 1, so 1/(q_s + 1) = q_s and the ratio becomes

G_n/G_ms = 2/3 − q_s/6 = (9 − √5)/12 = 0.5637.

Then G_n = 0.5637 × 8.01 × 10⁻⁵ A/V = 4.52 × 10⁻⁵ A/V, and

S_id = 4kT G_n = 7.48 × 10⁻²⁵ A²/Hz.

The density is flat across B under the stated premises, so

i_rms = √(S_id B) = 8.65 × 10⁻¹⁰ A.

Dividing by G_m gives the gate voltage that would produce the same drain current:

v_rms = i_rms/G_m = 1.29 × 10⁻⁵ V.

This answers (c).

7. Check against shot noise

Since kT = eU_T, the ratio to the shot noise of the same drain current follows without any new parameter. In saturation

S_id/(2eI) = (4q_s + 3)/[3(q_s + 1)²].

For q_s → 0 this tends to 1: the thermal formula passes into 2eI in weak inversion. Its derivative, −(4q_s + 2)/[3(q_s + 1)³], is negative, so the ratio falls as inversion becomes stronger. I evaluate both ratios at three inversion coefficients:

IC | q_s | G_n/G_ms | S_id/(2eI)
0.01 | 0.00990 | 0.502 | 0.993
1 | 0.618 | 0.564 | 0.697
100 | 9.51 | 0.651 | 0.124

At IC = 1 the device therefore has 0.697 of the shot noise that its drain current would carry at full value.

8. Lower drain voltage

The gate and source voltages are unchanged, so q_s keeps its value. Subtracting the charge-voltage relation at the two ends:

2q_d + ln q_d = 2q_s + ln q_s − V_DS/U_T.

For V_DS = 0.05 V the right side is −1.179, and the numerical root is q_d = 0.2043. The general formula gives ⟨q⟩ = 0.4268, and so

S_id = 4kT G_spec⟨q⟩ = 9.17 × 10⁻²⁵ A²/Hz.

At V_DS = 0 the two charges are equal. The general formula reduces to ⟨q⟩ = q_s, giving

S_id = 4kT G_spec q_s = 1.33 × 10⁻²⁴ A²/Hz.

This agrees with Nyquist's theorem for the whole channel: its conductance ∂I/∂V_D is G_spec q_d, which equals G_spec q_s at zero V_DS.

Of the three bias points, V_DS = 0 has the largest noise and saturation the smallest. The gate and source voltages are the same in all three, so the difference comes from the electron charge that the drain voltage removes from the channel. This answers (d).

RESULTS FOR THE MODEL TRANSISTOR

(a) n = 1.19; I_spec = I = 3.35 × 10⁻⁶ A.
(b) G_ms = 8.01 × 10⁻⁵ A/V; G_m = 6.71 × 10⁻⁵ A/V.
(c) S_id = 7.48 × 10⁻²⁵ A²/Hz; i_rms = 8.65 × 10⁻¹⁰ A; v_rms = 1.29 × 10⁻⁵ V at the gate.
(d) S_id = 9.17 × 10⁻²⁵ A²/Hz at V_DS = 0.05 V, and 1.33 × 10⁻²⁴ A²/Hz at V_DS = 0.